**Absorption on an exponential plasma ramp, tested against the wave equation**

The program tests the law A = 1 − exp(−8νL/3c) for light at normal incidence on a plasma of density n = n_c exp(−z/L). Here A is the absorbed fraction, L the scale length, c the speed of light, and ν the electron-ion momentum-transfer rate at the critical density n_c. It integrates the wave equation numerically and asserts agreement with the law, with its corrections for finite ν/ω and finite kL (ω is the light's angular frequency and k = ω/c), and with the cos³θ rule for oblique s-polarized light. It also asserts the different exponent 4kL arctan(ν/ω) that holds when the collision rate is uniform in space. Further assertions cover the Coulomb deflection angle, the friction on a drifting Maxwellian and the electron distribution under strong heating. For a 10.6 µm wave, 30 eV electrons, mean ion charge 10 and L = 30 µm, the formula and the wave equation both give an absorbed fraction of 0.87. The remaining output shows that changes in temperature, angle of incidence and electron distribution move this value far more than the wave corrections do.

## Numerical verification

```python
"""Collisional absorption of light on an exponential plasma density ramp.

Result under test: A = 1 - exp(-8 nu L / (3 c)) at normal incidence, for
electron density n = n_c exp(-z/L) and light arriving from z = +infinity.
  n_c    critical density, omega^2/(4 pi) in atomic units
  nu     electron-ion momentum-transfer rate at n_c; local rate nu*n/n_c
  x      n/n_c          delta  nu/omega          q  k L = omega L/c
Validity: delta << 1, q >> 1, uniform temperature and Coulomb logarithm.
The law is compared with direct integration of the wave equation.
Algebra is in atomic units; printed numbers carry their own units.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
C_AU = 1 / const.fine_structure


def drude(delta):
    """Permittivity with collision rate proportional to density."""
    return lambda x: 1 - x / (1 + 1j * delta * x)


def wave_exponent(q, permittivity, sin2=0.0):
    """-ln(reflectivity) from the s-polarized wave equation, u = z/L."""
    x_deep = max(6.0, (15 / q) ** 2)
    u_start, u_end = -np.log(x_deep), 16.0

    def rhs(u, y):
        return [y[1], -q**2 * (permittivity(np.exp(-u)) - sin2) * y[0]]

    slope = q * np.sqrt(complex(sin2 - permittivity(x_deep)))
    sol = solve_ivp(rhs, (u_start, u_end), [1 + 0j, slope], method="DOP853",
                    rtol=1e-10, atol=1e-12, t_eval=[u_end])
    assert sol.success
    field, derivative = sol.y[:, -1]
    q_out = q * np.sqrt(1 - sin2)
    incoming = field - derivative / (1j * q_out)
    reflected = field + derivative / (1j * q_out)
    return -2 * np.log(abs(reflected / incoming))


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Coulomb scattering: angle from the orbit integral, lengths in units of b0
def orbit_angle(b):
    root = np.sqrt(1 + b * b)
    u_max, u_min = (1 + root) / b**2, -1 / (1 + root)
    half = quad(lambda w: 2 * np.sqrt(u_max) * np.cos(w)
                / np.sqrt(u_max * np.cos(w)**2 - u_min), 0, np.pi / 2)[0]
    return 2 * half - np.pi


for b_test in (0.3, 1.0, 4.0):
    assert close(np.tan(orbit_angle(b_test) / 2), 1 / b_test, 1e-6)
cutoff = 80.0
sigma_orbit = quad(lambda b: 2 * np.pi * b * (1 - np.cos(orbit_angle(b))),
                   0, cutoff, points=[1, 5, 20], epsrel=1e-6)[0]
assert close(sigma_orbit, 2 * np.pi * np.log(1 + cutoff**2), 1e-4)
assert close(sigma_orbit, 4 * np.pi * np.log(cutoff), 1e-3)


# Friction on a slowly drifting Maxwellian with nu(v) = 4 pi n_i Z^2 lnL/v^3
def collision_rate(density, charge, temperature, log_coulomb):
    return (4 * np.sqrt(2 * np.pi) * density * charge * log_coulomb
            / (3 * temperature**1.5))


drift = 0.02
friction = dblquad(lambda m, v: 2 * np.pi * m * (2 * np.pi)**-1.5
                   * np.exp(-(v * v - 2 * v * drift * m + drift**2) / 2),
                   0, 9, -1, 1, epsabs=1e-10, epsrel=1e-8)[0]
assert close(4 * np.pi * friction / drift, collision_rate(1, 1, 1, 1), 1e-3)

# Main law, in a regime where both of its corrections are small
main_wave = wave_exponent(60, drude(0.005))
assert close(main_wave, 8 / 3 * 60 * 0.005, 5e-4)

# Spatially constant collision rate: a different, exactly known exponent
constant_wave = wave_exponent(10, lambda x: 1 - x / (1 + 0.05j))
assert close(constant_wave, 40 * np.arctan(0.05), 1e-5)
assert not close(constant_wave, 8 / 3 * 10 * 0.05, 0.1)


# Finite collision rate: complex phase integral and its expansion
def phase_exponent(q, delta):
    return 4 * q * delta * quad(lambda w: np.sqrt(1 - w)
                                / (1 + (delta * w)**2), 0, 1)[0]


assert close(wave_exponent(15, drude(0.2)), phase_exponent(15, 0.2), 2e-3)
assert close(phase_exponent(1, 0.1), 8 / 3 * 0.1 * (1 - 8 * 0.01 / 35), 1e-4)

# Finite scale length: Bessel integral, asymptotic amplitude, full wave
order = 2.0
bessel_integral = mp.quad(lambda t: mp.re(mp.besselk(1j * order, t))**2
                          * t**3, [0, 1, 5, 30])
bessel_formula = ((1 + order**2) * np.pi * order
                  / (3 * np.sinh(np.pi * order)))
assert close(float(bessel_integral), bessel_formula, 1e-6)
t_small = 1e-4
gamma_phase = float(mp.arg(mp.gamma(1 + 1j * order)))
asymptotic = (-np.sqrt(np.pi / (order * np.sinh(np.pi * order)))
              * np.sin(order * np.log(t_small / 2) - gamma_phase))
assert abs(float(mp.re(mp.besselk(1j * order, t_small))) - asymptotic) < 1e-6
short_wave = wave_exponent(1, drude(0.001))
short_ratio = short_wave / (8 / 3 * 0.001)
assert close(short_ratio, 1 + 1 / 4, 1e-3)

# Oblique incidence, s polarization, 30 degrees
cos30 = np.cos(np.pi / 6)
assert close(wave_exponent(40, drude(0.01), 0.25),
             8 / 3 * 0.4 * cos30**3, 1e-3)


# Share of the ray-integral exponent collected at densities below x0
def share_below(x0):
    return 1 - (2 + x0) * np.sqrt(1 - x0) / 2


for x_test in (0.1, 0.6):
    partial = quad(lambda x: x / np.sqrt(1 - x), 0, x_test)[0]
    assert close(partial / (4 / 3), share_below(x_test), 1e-8)
x_half = brentq(lambda x: share_below(x) - 0.5, 0.1, 0.99)
linear_factor = 2 * quad(lambda s: 2 * (1 - s * s)**2, 0, 1)[0]
assert close(linear_factor, 32 / 15, 1e-10)

# Self-similar electron distribution under strong collisional heating
v, t, rate = sp.symbols("v t C", positive=True)
f_hot = t**sp.Rational(-3, 5) * sp.exp(-v**5 / (25 * rate * t))
heating = rate / v**2 * sp.diff(sp.diff(f_hot, v) / v, v)
assert sp.simplify((sp.diff(f_hot, t) - heating) / f_hot) == 0


def central_value(power):
    """f(0) for exp(-v^power), scaled to unit density and <v^2> = 3."""
    norm = quad(lambda s: 4 * np.pi * s**2 * np.exp(-s**power), 0, 12)[0]
    second = quad(lambda s: 4 * np.pi * s**4 * np.exp(-s**power), 0, 12)[0]
    return (second / norm / 3)**1.5 / norm


assert close(central_value(2), (2 * np.pi)**-1.5, 1e-7)
hot_factor = central_value(5) / central_value(2)
# heating power is proportional to f(0): check on the quintic distribution
f_5 = sp.exp(-v**5)
power_density = sp.lambdify(
    v, sp.simplify(2 * sp.pi * v**2 * sp.diff(sp.diff(f_5, v) / v, v)))
assert close(quad(power_density, 0, 4)[0], 4 * np.pi, 1e-6)

# Worked example: rough regime of a CO2-laser-driven EUV source
wavelength_um, temperature_ev, charge = 10.6, 30.0, 10.0
length_um, intensity_wcm2 = 30.0, 1e10
um_au = 1e-6 / BOHR_M
omega = 2 * np.pi * C_AU / (wavelength_um * um_au)
n_crit = omega**2 / (4 * np.pi)
length = length_um * um_au
q = omega * length / C_AU


def example_rate(temp_ev, speed_factor=1.0):
    temp = temp_ev / HARTREE_EV
    b_max = speed_factor * np.sqrt(temp) / omega
    b_min = max(charge / (3 * temp), 1 / (2 * np.sqrt(3 * temp)))
    log_c = np.log(b_max / b_min)
    return collision_rate(n_crit, charge, temp, log_c), log_c, b_max, b_min


def absorbed(exponent):
    return 1 - np.exp(-exponent)


nu, log_c, b_max, b_min = example_rate(temperature_ev)
delta = nu / omega
exponent = 8 * nu * length / (3 * C_AU)
full_exponent = wave_exponent(q, drude(delta))
assert close(full_exponent, exponent, 0.005)
length90_um = 3 * C_AU * np.log(10) / (8 * nu) / um_au
assert close(wave_exponent(q * length90_um / length_um, drude(delta)),
             np.log(10), 0.005)


# Slow electrons: keep nu(v)^2 beside omega^2 in the velocity average,
# with the Coulomb logarithm held fixed at its thermal value
def slow_factor(delta_value):
    strength = 3 * np.sqrt(np.pi / 2) * delta_value

    def average(x):
        return quad(lambda s: s**7 * np.exp(-s * s / 2)
                    / (s**6 + (strength * x)**2), 0, 10)[0]
    return 1.5 * quad(lambda s: (1 - s * s) * average(1 - s * s), 0, 1,
                      epsrel=1e-6)[0]


assert close(slow_factor(1e-6), 1, 1e-3)
slow = slow_factor(delta)
temperature = temperature_ev / HARTREE_EV
field_si = np.sqrt(2 * intensity_wcm2 * 1e4 / (const.c * const.epsilon_0))
v_osc = field_si / FIELD_AU / omega
heating_ratio = charge * v_osc**2 / temperature
pressure_ratio = v_osc**2 / (2 * temperature)
pressure_si = (intensity_wcm2 * 1e4 / const.c
               / (n_crit / BOHR_M**3 * temperature_ev * const.e))
assert close(pressure_ratio, pressure_si, 1e-6)
ang = BOHR_M * 1e10

print(f"Wavelength: {wavelength_um:.1f} um")
print(f"Electron temperature: {temperature_ev:.0f} eV")
print(f"Mean ion charge: {charge:.0f}")
print(f"Scale length L: {length_um:.0f} um")
print(f"Intensity: {intensity_wcm2:.1e} W/cm2")
print(f"Photon energy: {omega * HARTREE_EV:.4f} eV")
print(f"Critical density: {n_crit / (BOHR_M * 100)**3:.3e} cm^-3")
print(f"Largest impact parameter: {b_max * ang:.1f} angstrom")
print(f"Smallest impact parameter: {b_min * ang:.2f} angstrom")
print(f"Coulomb logarithm: {log_c:.3f}")
print(f"hbar*nu at critical density: {nu * HARTREE_EV:.5f} eV")
print(f"nu/omega: {delta:.4f}")
print(f"k L: {q:.2f}")
print(f"nu L/c: {nu * length / C_AU:.4f}")
print(f"Exponent 8 nu L/3c: {exponent:.4f}")
print(f"Absorbed fraction, formula: {absorbed(exponent):.4f}")
print(f"Exponent, wave equation: {full_exponent:.4f}")
print(f"Absorbed fraction, wave equation: {absorbed(full_exponent):.4f}")
print(f"L for 90% absorption: {length90_um:.2f} um")
print(f"L for 90% absorption: {length90_um * 1e4:.3e} angstrom")
print(f"Density giving half the ray exponent: {x_half:.4f} n_c")
print(f"Its distance from critical: {-np.log(x_half) * length_um:.2f} um")
print(f"Relative shift, finite nu/omega: {-8 * delta**2 / 35:.2e}")
print(f"Relative shift, finite k L: {1 / (4 * q * q):.2e}")
print(f"Slow-electron factor, fixed Coulomb log: {slow:.4f}")
print(f"Absorbed, slow electrons, fixed log: {absorbed(slow * exponent):.4f}")
print(f"Heating ratio Z v_osc^2/T, incident field: {heating_ratio:.4f}")
print(f"Strong-heating factor on exponent: {hot_factor:.4f}")
print(f"Absorbed, strong-heating limit: {absorbed(hot_factor*exponent):.4f}")
nu_rms, log_rms = example_rate(temperature_ev, np.sqrt(3))[:2]
print(f"Coulomb logarithm, rms-speed cutoff: {log_rms:.3f}")
print(f"Absorbed, rms-speed cutoff: {absorbed(exponent*nu_rms/nu):.4f}")
for other_ev in (20.0, 40.0):
    other = exponent * example_rate(other_ev)[0] / nu
    print(f"Absorbed at {other_ev:.0f} eV: {absorbed(other):.4f}")
print(f"Absorbed at 30 degrees, s-pol.: {absorbed(exponent*cos30**3):.4f}")
print(f"Exponent share below 0.1 n_c: {share_below(0.1):.5f}")
print(f"Light pressure I/c over n_c T: {pressure_ratio:.5f}")
print(f"Test k L=60, nu/omega=0.005: wave exponent {main_wave:.5f}")
print(f"Same test, formula exponent: {8 / 3 * 60 * 0.005:.5f}")
print(f"Test k L=1: wave exponent/formula {short_ratio:.4f}")
print(f"Constant nu, k L=10, nu/omega=0.05: exponent {constant_wave:.4f}")
print(f"Linear-ramp coefficient: {linear_factor:.4f}")
print("verified")
```

Running it gives:

```
Wavelength: 10.6 um
Electron temperature: 30 eV
Mean ion charge: 10
Scale length L: 30 um
Intensity: 1.0e+10 W/cm2
Photon energy: 0.1170 eV
Critical density: 9.922e+18 cm^-3
Largest impact parameter: 129.3 angstrom
Smallest impact parameter: 1.60 angstrom
Coulomb logarithm: 4.392
hbar*nu at critical density: 0.00507 eV
nu/omega: 0.0434
k L: 17.78
nu L/c: 0.7713
Exponent 8 nu L/3c: 2.0568
Absorbed fraction, formula: 0.8721
Exponent, wave equation: 2.0575
Absorbed fraction, wave equation: 0.8722
L for 90% absorption: 33.59 um
L for 90% absorption: 3.359e+05 angstrom
Density giving half the ray exponent: 0.8794 n_c
Its distance from critical: 3.86 um
Relative shift, finite nu/omega: -4.30e-04
Relative shift, finite k L: 7.91e-04
Slow-electron factor, fixed Coulomb log: 0.8631
Absorbed, slow electrons, fixed log: 0.8305
Heating ratio Z v_osc^2/T, incident field: 0.1399
Strong-heating factor on exponent: 0.4456
Absorbed, strong-heating limit: 0.6001
Coulomb logarithm, rms-speed cutoff: 4.941
Absorbed, rms-speed cutoff: 0.9011
Absorbed at 20 eV: 0.9614
Absorbed at 40 eV: 0.7694
Absorbed at 30 degrees, s-pol.: 0.7371
Exponent share below 0.1 n_c: 0.00388
Light pressure I/c over n_c T: 0.00699
Test k L=60, nu/omega=0.005: wave exponent 0.80005
Same test, formula exponent: 0.80000
Test k L=1: wave exponent/formula 1.2500
Constant nu, k L=10, nu/omega=0.05: exponent 1.9983
Linear-ramp coefficient: 2.1333
verified
```
